# Dual Wannier pairs in a Gaussian-well chain: response of the tails

## Question

Electrons in a model semiconductor channel move in one dimension through a row of gate-defined wells,

$$V(x)=-V_0\sum_n \exp\!\left[-\frac{(x-na)^2}{2s^2}\right].$$

The assumed parameters are $a=$ 10 nm, $V_0=$ 40 meV, $s=$ 2 nm and an effective mass $m$ of 0.2 free-electron masses. Gaussian trial functions $t_R$, one per well, are projected on the lowest band: $\phi_R=Pt_R$. Their duals $\tilde\phi_R$ lie in the same band and obey $\langle\tilde\phi_R|\phi_{R'}\rangle=\delta_{RR'}$.

Let $n_R$ be the norm of the function centred at cell 0, taken over cell $R$. The reading is $\rho=n_{2N}/n_N$ with $N=$ 10, evaluated with the leading large-$R$ law. Starting from $\phi$, predict the sign and size of the change in $\rho$ when, one at a time,

- **A.** $\phi$ is replaced by its dual $\tilde\phi$;
- **B.** $\phi$ is replaced by the symmetrically orthonormalised function;
- **C.** the depth is raised to an assumed 50 meV;
- **D.** the width $s$ is raised to an assumed 2.5 nm.

## Solution

### 1. From singularity to tail

Put $\theta=ka$ and $c_R=\frac{1}{2\pi}\int_{-\pi}^{\pi}e^{iR\theta}f(\theta)\,d\theta$. Let the nearest singularity of $f$ in the upper half-plane be $C[i(\theta-\theta_0)]^\alpha$ at $\theta_0=\pi+i\kappa$, where $\kappa=ha$ and $h=\operatorname{Im}k_0$. The function $C(1+e^{-\kappa}e^{-i\theta})^\alpha$ has the same singularity. By Darboux's method its coefficients give the leading term:

$$c_R\simeq C(-1)^R e^{-\kappa R}\frac{\Gamma(R-\alpha)}{\Gamma(-\alpha)\Gamma(R+1)}\simeq \frac{C(-1)^R}{\Gamma(-\alpha)}R^{-1-\alpha}e^{-\kappa R},$$

for $\alpha\neq0,1,2,\dots$ With $p=1+\alpha$, the reading is therefore

$$\rho=2^{-p}e^{-N\kappa}.$$

### 2. The exponents

Bloch states obey $\cos ka=D(E)$, with $D$ entire. By Kohn's theorem for a symmetric one-dimensional chain, the nearest branch point of the lowest band lies in the first gap, where $D'(E_0)=0$ and $D''(E_0)\neq0$. Expanding both sides gives $E-E_0\propto(k-k_0)^{1/2}$.

The Bloch resolvent is an entire numerator divided by $\cos ka-D(E)$. At $k_0$ two levels merge on one Bloch solution, so the resolvent has a double pole and the numerator is nonzero there. The residue at $E(k)$ is the projector, hence $P_k\propto1/D'(E)\propto(k-k_0)^{-1/2}$.

Let $t_k$ be the Bloch sum of trial functions and $S(k)=\langle t_k|P_k|t_k\rangle$, continued analytically from real $k$. Two premises are used: $t$ has nonzero overlap with the Bloch solution at $k_0$, and $S$ has no zero for $|\operatorname{Im}k|\le h$. Then:

- $\phi_k=P_kt_k$ has $\alpha=-1/2$, so $p=1/2$.
- $\phi_kS^{-1/2}$ has $\alpha=-1/2+1/4=-1/4$, so $p=3/4$.
- $\tilde\phi_k=\phi_k/S$ has its diverging factors cancelled. It is the Bloch solution scaled to unit overlap with $t_k$, and it is analytic in $E$ near $E_0$. Since $dk/dE=0$ at $E_0$, differentiation gives $(H-E_0)\,\partial_E\tilde\phi=\tilde\phi\neq0$. A term linear in $E-E_0$ therefore survives, so $\alpha=1/2$ and $p=3/2$.

By the same rule the density matrix of the filled band has $p=1/2$, and the band-energy hoppings, the Fourier coefficients of $E(k)$, have $p=3/2$.

### 3. Reasoning about $\kappa$

Keep the two plane waves that meet at the zone boundary. With $k=(1+y)\pi/a$, $W=\pi^2\hbar^2/(2ma^2)$ and energies counted from the mean potential,

$$\frac HW=\begin{pmatrix}(1+y)^2&-w\\-w&(1-y)^2\end{pmatrix},\qquad \frac EW=1+y^2\mp\lambda,\qquad \lambda=\sqrt{4y^2+w^2},$$

$$w=\frac{\sqrt{2\pi}\,V_0s}{Wa}\exp\!\left(-\frac{2\pi^2s^2}{a^2}\right).$$

The levels merge at $y=iw/2$, so in this truncation

$$\kappa_2=\frac{\pi w}{2}.$$

The cancellation in the dual is visible here too. For a trial vector $(1,0)$, the second component of the dual is $w/(\lambda-2y)=i+\lambda/w+\dots$ near the branch point: the $1/\lambda$ divergence is gone and a term in $\lambda\propto(k-k_0)^{1/2}$ remains.

**A.** The band is unchanged, so $\kappa$ is unchanged. The power $p$ rises by 1, and $\rho$ is halved.

**B.** Again $\kappa$ is unchanged. The power $p$ rises by 1/4, and $\rho$ falls by the factor $2^{-1/4}=$ 0.841.

**C.** $w\propto V_0$, so $\kappa_2$ grows by the factor 1.25. The power stays at $p=1/2$, and $\rho$ falls.

**D.** $w$ as a function of $s$ peaks at $s=a/(2\pi)=$ 1.59 nm. Both widths lie above the peak, so widening lowers $w$, here by the factor 0.802. The power stays at $p=1/2$, and $\rho$ rises.

### 4. Calculation with the full Gaussian potential

Let $e=E/W$, and let $\lambda_i$ be the levels at $k=0$. They are the eigenvalues of the matrix with diagonal $4n^2$ and off-diagonal elements

$$v_{n-n'}=-\frac{\sqrt{2\pi}\,V_0s}{Wa}\exp\!\left[-\frac{2\pi^2s^2(n-n')^2}{a^2}\right],\qquad n,n'=-10,\dots,10.$$

The function $1-D$ vanishes at these levels. Its Hadamard product, divided by that of the free electron, gives

$$D=1-2\sin^2\!\left(\frac{\pi\sqrt e}{2}\right)\prod_{i=0}^{12}\frac{\lambda_i-e}{f_i-e},$$

where $f_i$ runs through $0$ and then through $4n^2$, twice each, for $n=1,\dots,6$. Later factors are set to 1. The minimum of $D$ in the first gap yields $\cosh\kappa=-D_{\min}$.

For the starting chain, $W=$ 18.8 meV and $w=$ 0.484. The minimum lies at $e=$ 0.912 and gives $\kappa=$ 0.761, that is $h=$ 0.0761 nm⁻¹. The starting reading is $\rho=$ 3.51 × 10⁻⁴.

| Case | $p$ | $\kappa_2$ (two waves) | $\kappa$ (full) | $\rho$ (full) |
|---|---|---|---|---|
| Start, $\phi$ | 1/2 | 0.761 | 0.761 | 3.51 × 10⁻⁴ |
| A, dual $\tilde\phi$ | 3/2 | 0.761 | 0.761 | 1.75 × 10⁻⁴ |
| B, orthonormal | 3/4 | 0.761 | 0.761 | 2.95 × 10⁻⁴ |
| C, deeper | 1/2 | 0.951 | 0.948 | 5.39 × 10⁻⁵ |
| D, wider | 1/2 | 0.610 | 0.607 | 0.00163 |

The factor by which each change multiplies $\rho$ is $2^{-\Delta p}e^{-N\Delta\kappa}$:

| Change | Predicted with $\kappa_2$ | Calculated with $\kappa$ | Sign |
|---|---|---|---|
| A | 0.500 | 0.500 | falls |
| B | 0.841 | 0.841 | falls |
| C | 0.149 | 0.154 | falls |
| D | 4.52 | 4.66 | rises |

### Answer

Changing the member of the pair alters the power and leaves the exponential rate alone, so its factor on $\rho$ does not depend on $N$. Changing the wells alters the rate and leaves the power alone, so its factor $e^{-N\Delta\kappa}$ compounds with every cell. In all four cases the calculated sign is the predicted one.